Five-to-four coincidence of cubic GaN with GaAs(001)

**Question**

A GaAs(001) surface is exposed to reactive nitrogen, which replaces arsenic and leaves a thin layer of cubic GaN. Both crystals have the zinc-blende structure. Assume that the cube axes of the layer are parallel to those of the substrate, that the interface is flat, and that the substrate is thick enough to keep its own lattice constant. The lattice constants are

a_s = 5.653 Å for GaAs (substrate),
a_f = 4.50 Å for unstrained cubic GaN (film).

Count a mismatch as positive when the unstrained film is too short for the substrate and would have to be stretched to fit.

**(a) Calculate the mismatch for one film cell on one substrate cell, first relative to the substrate and then relative to the film. Which of the two is the "20 percent mismatch"?**

*Answer.* The difference of the lattice constants is

a_s − a_f = 5.653 − 4.500 = 1.153 Å.

Relative to the substrate, the mismatch is

f = (a_s − a_f)/a_s = 1.153/5.653 = 20.4 %.

Relative to the film, it is

(a_s − a_f)/a_f = 1.153/4.500 = 25.6 %.

The quoted 20 percent is therefore the substrate-referred value. The film-referred value is the strain that the film would need in order to match the substrate cell for cell. At a quarter of the film's own length, this is far outside the range of small strains in which linear elasticity can be used, so a uniformly stretched film is not a reasonable picture of this interface.

**(b) Derive the mismatch δ(n, m) of n film cells laid on m substrate cells, relative to the substrate length. Show that five on four leaves about 0.5 percent, and explain in terms of f why the result is so small.**

*Answer.* The substrate length is m a_s and the film length is n a_f. With the same sign convention as before,

δ(n, m) = (m a_s − n a_f)/(m a_s) = 1 − (n/m)(a_f/a_s).

The definition of f gives a_f/a_s = 1 − f, so

δ(n, m) = 1 − (n/m)(1 − f).

For n = m this returns f, as it must. For n = 5 and m = 4 the two lengths are

5a_f = 5 × 4.500 = 22.500 Å,
4a_s = 4 × 5.653 = 22.612 Å.

The gap between them is 0.112 Å, and hence

δ = 0.112/22.612 = 0.495 %,

which is about 0.5 percent.

To see where the small number comes from, put n/m = 5/4 into the general formula:

δ = 1 − 5/4 + (5/4)f = (5/4)f − 1/4 = (5/4)(f − 1/5).

If f were 20 percent exactly, five film cells would fit four substrate cells with nothing left over. The actual f exceeds this value by 0.40 percentage points, and the factor 5/4 turns the excess into 0.50 percentage points. The coincidence thus takes up the part 1/5 of the mismatch and leaves the remainder slightly enlarged. The ratio f/δ is about 41, but this large factor reflects how close f happens to lie to 1/5. It is not a general property of five-to-four matching.

**(c) Could another ratio do better? Find the smallest m for which some n gives a smaller |δ| than five on four.**

*Answer.* Let r = a_s/a_f = 1.25622. Then

δ(n, m) = 1 − n/(m r) = (r − n/m)/r,

so a small |δ| means that the fraction n/m lies close to r. For each m, the best n is the integer nearest to m r. The first eight cases are:

m = 1, n = 1: +20.40 %
m = 2, n = 3: −19.41 %
m = 3, n = 4: −6.14 %
m = 4, n = 5: +0.50 %
m = 5, n = 6: +4.48 %
m = 6, n = 8: −6.14 %
m = 7, n = 9: −2.35 %
m = 8, n = 10: +0.50 %

The entries for m = 6 and m = 8 are the ratios 4:3 and 5:4 again, with doubled cells.

The search can be completed by an argument. The fraction 5/4 lies below r by

r − 5/4 = 0.00622.

A better fraction must lie closer to r than this, on either side. It must therefore fall between 5/4 and 5/4 + 2 × 0.00622, which means

0 < n/m − 5/4 < 0.01244.

Over a common denominator,

n/m − 5/4 = (4n − 5m)/(4m) = k/(4m),

where k = 4n − 5m is an integer. Since the difference is positive, k is at least 1. The upper limit then requires

1/(4m) < 0.01244, or m > 20.1.

The candidates begin at m = 21. For m = 21, 22 and 23 the upper limit reads k < 0.0498 m, which is less than 2, so k must equal 1 and 4n = 5m + 1. This gives

m = 21: 4n = 106, no integer n;
m = 22: 4n = 111, no integer n;
m = 23: 4n = 116, n = 29.

The first improvement is therefore 29 film cells on 23 substrate cells, with δ = −0.37 %. The repeat length is almost six times as long, and the mismatch falls only from 0.50 to 0.37 percent in magnitude. Five on four is the best match among all ratios with fewer than 23 substrate cells.

**(d) The interface is a two-dimensional lattice, not a line of cubes. Find the smallest coincidence cell in the (001) plane when the film is strained to fit five on four in both directions. How many sites of each crystal does it contain in one atomic plane?**

*Answer.* A (001) plane containing one kind of atom has sites at the corners and at the centre of each cube face. The shortest vectors between sites run from a corner to the face centre. They point along the two <110> directions in the surface, are perpendicular to each other, and have half the length of the face diagonal:

p = (1/2)√2 a = a/√2.

The surface lattice is thus a square lattice with periods

p_s = 5.653/√2 = 3.997 Å,
p_f = 4.500/√2 = 3.182 Å.

Both lattice constants are divided by the same √2, so all the percentages found above hold along <110> as well.

If the film is strained to fit, its period becomes 4p_s/5. A substrate site at (i p_s, j p_s), with integer i and j, coincides with a film site if its coordinates are whole multiples of the film period:

i p_s/(4p_s/5) = 5i/4 and 5j/4 must both be integers.

Because 5 and 4 have no common factor, i and j must both be multiples of 4. The smallest coincidence cell is a square with sides along <110> of length

4p_s = 15.99 Å = 1.60 nm.

Along a cube edge, the first coincidence comes at 4a_s = 22.61 Å = 2.26 nm, which is the diagonal of this square.

The cell has the area (4p_s)², so it contains 4 × 4 = 16 substrate sites and 5 × 5 = 25 film sites per atomic plane. There are 9 more film sites than substrate sites, which is 36 percent of the film sites.

Good coincidence does not mean good registry throughout the cell. Suppose that one film row lies directly above a substrate row. Along one side, the film rows then sit at 0, 0.8, 1.6, 2.4 and 3.2 in units of p_s. Their distances from the nearest substrate row are 0, 0.2, 0.4, 0.4 and 0.2. With this placement, one row in five is aligned and the others are displaced. If the whole film is shifted sideways, there may be no aligned row at all. How the atoms rearrange and bond in response cannot be obtained from this geometry.

**(e) What has become of the 20 percent? Find the strain of a film locked to the coincidence, and the mean spacing of the extra rows in a film that is completely relaxed. Compare the two cases.**

*Answer.* The mismatch has not been removed. In each coincidence period the film has five rows where the substrate has four, so one film row has no continuation below. The extra material standing on this row is one row period thick, which in zinc-blende means two neighbouring {110} atomic planes. It ends at the interface, and its lower edge, a line parallel to the row, is a misfit dislocation. This happens along both <110> directions, so there are two crossed sets of dislocations. They carry the part 1/5 of the mismatch identified in (b).

*Locked film.* Here the dislocations are 15.99 Å apart, and the film is stretched so that five of its cells have the length 4a_s. Strain is measured relative to the unstrained film:

ε = (4a_s − 5a_f)/(5a_f) = 0.112/22.500 = 0.498 %.

It is tensile, and it differs from δ = 0.495 % only through the reference length. The strained in-plane lattice constant is 4a_s/5 = 4.522 Å.

*Relaxed film.* Here the film keeps its own period p_f. Per unit length there are 1/p_f film rows and 1/p_s substrate rows. The density of extra rows is the difference, and their mean spacing D follows from

1/D = 1/p_f − 1/p_s = (p_s − p_f)/(p_s p_f).

Since (p_s − p_f)/p_s = f, this becomes

D = p_f/f = 3.182/0.2040 = 15.60 Å.

The relaxed film needs slightly more dislocations than the locked film. The difference in density defines a second spacing D₂:

1/D₂ = 1/D − 1/(4p_s)
= 1/p_f − 1/p_s − 1/(4p_s)
= 1/p_f − 5/(4p_s)
= (4p_s − 5p_f)/(4p_s p_f).

The quotient (4p_s − 5p_f)/(4p_s) is δ, so

D₂ = p_f/δ = 3.182/0.00495 ≈ 640 Å = 64 nm.

This has the same form as D, with the residual mismatch in place of the full one. Counted over a long distance, a relaxed film therefore has one extra row per coincidence period and, on average, one further extra row about every 40 periods. As δ tends to zero, D₂ grows without limit and the locked and relaxed films become identical. If δ were negative, the relaxed film would instead have one extra row too few at intervals p_f/|δ|.

Geometry alone does not decide between the two cases. That depends on the elastic energy of the strained film, which grows with its thickness, compared with the energy of the further dislocations, and on whether these can form during nitridation.

**(f) How far can the figure of 0.5 percent be trusted? Consider (i) the rounding of a_f to 4.50 Å, and a value of 4.52 Å; (ii) nitridation at 900 K, if the lattice constants given apply at 300 K and the mean expansion coefficients are roughly 6 × 10⁻⁶ per K for GaAs and 5 × 10⁻⁶ per K for GaN; (iii) 1 percent of the nitrogen sites still occupied by arsenic, with the lattice constant interpolated linearly.**

*Answer.* The residual is a small difference between two large lengths, so small changes in either length matter. With a_s fixed, differentiating δ = 1 − 5a_f/(4a_s) gives

dδ/da_f = −5/(4a_s) = −5/22.612 = −0.221 per Å.

An increase of 0.01 Å in a_f therefore lowers δ by 0.22 percentage points, nearly half of its value.

(i) A lattice constant written as 4.50 Å may lie anywhere between 4.495 and 4.505 Å. The corresponding residuals are 0.606 % and 0.385 %. For a_f = 4.52 Å, the residual falls to 0.05 %. The one-to-one mismatch hardly notices this change. Solving the result of (b) for f gives

f = 1/5 + (4/5)δ,

which moves only from 20.4 to 20.0 percent. Above a_f = 4.522 Å the residual changes sign, and a locked film would be compressed.

(ii) On heating by ΔT = 600 K, each lattice constant is multiplied by 1 + αΔT. To first order in the small expansions, the ratio a_f/a_s is multiplied by 1 − (α_s − α_f)ΔT. As 5a_f/(4a_s) is close to 1, the residual rises by about

(α_s − α_f)ΔT = 1 × 10⁻⁶ × 600 = 0.06 %,

from 0.495 % to 0.555 %. The coefficients are rough and their difference is rougher still. If each is uncertain by 0.5 × 10⁻⁶ per K, the rise can lie anywhere between 0 and about 0.12 percentage points.

(iii) If a fraction x of the nitrogen sites holds arsenic, linear interpolation gives

a_f(x) = a_f + x(a_s − a_f).

For x = 0.01 the lattice constant grows by 0.0115 Å, and δ drops from 0.495 % to 0.240 %. The residual vanishes when a_f(x) = 4a_s/5:

x = (4a_s/5 − a_f)/(a_s − a_f) = 0.0224/1.153 = 1.94 %.

Within this interpolation, about 2 percent of residual arsenic would make the coincidence perfect.

*Comparison with real layers.* The lattice constant of cubic GaN is an input here, and (i) shows that a small change in its third figure alters the residual strongly. The temperature of 900 K is an illustrative value. The assumption of pure GaN may also fail, because the layer is made by replacing arsenic and some may remain. In the estimate above, each percent left behind shifts the residual by about a quarter of a percentage point, roughly four times the thermal shift. Real layers can also be rough, which interrupts the coincidence pattern, or contain hexagonal GaN, to which the square coincidence cell does not apply. For the stated lattice constants, the residual is 0.5 percent. For an actual layer with no more than about 1 percent of arsenic left, the safer statement is that five-to-four matching leaves a mismatch of at most several tenths of a percent, with a sign that depends on the composition and lattice constant of the film. The numerical output below lists the values used.

Computed values

```
GaAs lattice constant a_s: 5.653 angstrom
GaN lattice constant a_f: 4.500 angstrom
difference a_s - a_f: 1.153 angstrom
ratio a_s/a_f: 1.25622
one-to-one mismatch f, substrate-referred: 20.40 %
one-to-one mismatch, film-referred: 25.62 %
five GaN cells: 22.500 angstrom
four GaAs cells: 22.612 angstrom
gap between them: 0.112 angstrom
residual mismatch delta: 0.495 %
reduction factor f/delta: 41.2
best GaN count n for m GaAs cells, and mismatch:
  m = 1, n = 1: +20.40 %
  m = 2, n = 3: -19.41 %
  m = 3, n = 4: -6.14 %
  m = 4, n = 5: +0.50 %
  m = 5, n = 6: +4.48 %
  m = 6, n = 8: -6.14 %
  m = 7, n = 9: -2.35 %
  m = 8, n = 10: +0.50 %
first m better than 5:4: m = 23, n = 29: -0.37 %
<110> row period GaAs p_s: 3.997 angstrom
<110> row period GaN p_f: 3.182 angstrom
coincidence cell side along <110>: 15.99 angstrom = 1.60 nm
repeat along cube edge: 22.61 angstrom = 2.26 nm
sites per plane in cell, GaAs: 16
sites per plane in cell, GaN: 25
GaN sites without partner: 9 (36 %)
GaN lattice constant if locked: 4.5224 angstrom
tensile film strain if locked: 0.498 %
relaxed mean dislocation spacing D: 15.60 angstrom
spacing of further extra rows D2: 642 angstrom = 64 nm
coincidence cells per further row: 40.2
change of delta per +0.01 angstrom in a_f: -0.221 % points
delta for a_f = 4.505 angstrom: 0.385 %
delta for a_f = 4.495 angstrom: 0.606 %
delta for a_f = 4.52 angstrom: 0.053 %
rough expansion, GaAs and GaN: 6e-06, 5e-06 1/K
delta at 900 K (constants at 300 K): 0.555 %
delta with 1 % As left in film: 0.240 %
As fraction for perfect coincidence: 1.94 %
```
